## Onsager matrices in different reference frames: limits and scaling

### The transformation

Consider one-dimensional isothermal diffusion at uniform pressure, without body forces. Component $i$ has molar concentration $c_i$, velocity $v_i$, flux $J_i=c_i(v_i-v_0)$ relative to the lattice velocity $v_0$, and force $X_i=-\partial\mu_i/\partial z$. Vacancies are in local equilibrium and their volume is set to zero. The Gibbs–Duhem relation is then $\sum_i c_iX_i=0$.

A frame is defined by weights $a_k$ with $\sum_k a_k=1$ and moves at $\sum_k a_kv_k$. Relative to the lattice its velocity is $\sum_k a_kJ_k/c_k$, so

$$J_i'=\sum_kP_{ik}J_k,\qquad P_{ik}=\delta_{ik}-\frac{c_ia_k}{c_k}.$$

By Gibbs–Duhem, $P^{T}X=X$. Two results follow. The entropy production is invariant, because $T\sigma=J'^{T}X=J^{T}P^{T}X=J^{T}X$. And if $J=LX$ with $L$ symmetric, then

$$J'=L'X,\qquad L'=PLP^{T},$$

with $L'$ symmetric as well. For partial molar volumes $V_k$, the volume frame has $a_k=c_kV_k$ and $P_{ik}=\delta_{ik}-c_iV_k$. The number frame has $a_k=x_k$ and $P_{ik}=\delta_{ik}-x_i$, where $x_k$ is the mole fraction.

For two frames $a$ and $b$, multiplication gives $P^{b}P^{a}=P^{b}$. A second transformation therefore erases the first, and $L'$ depends on the final frame alone.

### Dimensionless groups

Let 1 be Ni and 2 be Al, with $x=x_2$, $0<x<1$ and $c=c_1+c_2$. Write the lattice-frame matrix as

$$L=\frac{cD_1}{RT}\begin{pmatrix}1-x & x(1-x)g\\ x(1-x)g & xd\end{pmatrix}.$$

This defines a diffusivity $D_1$, a mobility ratio $d>0$ and a cross-coupling $g$. The scale $cD_1/RT$ has the unit mol²/(J m s). Positive definiteness requires $x(1-x)g^2<d$.

Let $q$ be the weight per mole of Al divided by that of Ni, so that $a_2=xq/s$ with $s=1-x+xq$. The number frame has $q=1$, the volume frame $q=r\equiv V_2/V_1$, and the mass frame the ratio of atomic masses. Fixing the frame to Ni gives $q=0$, and fixing it to Al gives $q\to\infty$. Carrying out $PLP^{T}$ yields

$$L^{(q)}=\frac{cD_1}{RT}\,\frac{x(1-x)M}{s^2}\begin{pmatrix}q^2&-q\\-q&1\end{pmatrix},$$

$$M=x+(1-x)d-2x(1-x)g.$$

The frame enters through $q$ and the kinetics through $M$. Relative to the number frame, the coefficients change by the factors

$$R_{11}=\frac{q^2}{s^2},\qquad R_{12}=\frac{q}{s^2},\qquad R_{22}=\frac1{s^2}.$$

### Regimes of the frame parameter

**Near the number frame.** With $\varepsilon=q-1$ and $|\varepsilon|\ll1$,

$$R_{22}=1-2x\varepsilon+3x^2\varepsilon^2+\dots$$
$$R_{11}=1+2(1-x)\varepsilon+(1-x)(1-3x)\varepsilon^2+\dots$$
$$R_{12}=1+(1-2x)\varepsilon-x(2-3x)\varepsilon^2+\dots$$

At $x=1/2$ the cross coefficient has no first-order change.

**Small $q$.** Here $R_{22}=(1-x)^{-2}[1-2xq/(1-x)+\dots]$. The factors $R_{12}$ and $R_{11}$ vanish as $q$ and $q^2$.

**Large $q$.** Here $R_{22}=(xq)^{-2}[1-2(1-x)/(xq)+\dots]$, while $R_{11}\to x^{-2}$ and $R_{12}\to 1/(x^2q)$.

**Crossover.** The two terms of $s$ are equal at $q_c=(1-x)/x$, where $a_2=1/2$. There $R_{12}$ has its maximum $1/[4x(1-x)]$. It equals 1 at $q=1$ and at $q=q_c^2$.

### Regimes of the kinetic parameters

For $g=0$, $M=x[1+(1-x)d/x]$ describes small $d$, and $M=(1-x)d\,[1+x/((1-x)d)]$ describes large $d$. The crossover is $d_c=x/(1-x)$.

For $g\neq0$, positive definiteness bounds the cross term by $2\sqrt{x(1-x)d}$, hence

$$\left(\sqrt{x}-\sqrt{(1-x)d}\right)^2<M<\left(\sqrt{x}+\sqrt{(1-x)d}\right)^2 .$$

Both leading limits survive, but the relative correction can be as large as order $\sqrt d$ at small $d$ and $1/\sqrt d$ at large $d$.

For small $|g|$ the relative change of $M$ is $-2x(1-x)g/[x+(1-x)d]$. As $g$ approaches its upper bound $\sqrt{d/[x(1-x)]}$, $M$ approaches the lower bound above, which is zero only if $d=d_c$.

### Composition-dependent molar volume

Take the molar volume

$$V_m=(1-x)V_1^0+xV_2^0+x(1-x)W .$$

From $V_1=V_m-xV_m'$ and $V_2=V_m+(1-x)V_m'$, with the prime denoting $d/dx$,

$$V_1=V_1^0+Wx^2,\qquad V_2=V_2^0+W(1-x)^2 .$$

With $\rho=V_2^0/V_1^0$ and $\omega=W/V_1^0$,

$$r=\frac{\rho+\omega(1-x)^2}{1+\omega x^2}.$$

For small $|\omega|$, $r=\rho+\omega[(1-x)^2-\rho x^2]+\dots$. For large positive $\omega$,

$$r=\frac{(1-x)^2}{x^2}\left[1+\frac1\omega\left(\frac{\rho}{(1-x)^2}-\frac1{x^2}\right)+\dots\right].$$

The excess term matches the pure-component term in $V_2$ at $|\omega|=\rho/(1-x)^2$ and in $V_1$ at $|\omega|=1/x^2$.

Since $V_2-V_1=V_m'$, the volume and number frames coincide where $V_m$ is stationary. Such a point lies inside $0<x<1$ if $|W|>|V_2^0-V_1^0|$.

**Dilute Al.** At fixed $d$ and $g$, the volume-frame coefficient relative to the lattice-frame one is

$$\frac{L_{22}^{V}}{L_{22}}=1+x\left[\frac{1-2g}{d}-2r_0\right]+\dots,\qquad r_0=\frac{V_2^0+W}{V_1^0}.$$

**Dilute Ni.** With $y=1-x\to0$ and $r_1=V_2^0/(V_1^0+W)$,

$$\frac{L_{22}^{V}}{L_{22}}=\frac{y}{d\,r_1^2}\left[1+y\left(d+1-2g-\frac{4W}{V_1^0+W}-\frac2{r_1}\right)+\dots\right].$$

**Effect on the diffusivity.** The transformation of fluxes gives $J_2^{V}=(V_1/V_m)J_2^{N}$. Differentiating $c_2=x/V_m$ gives $\partial c_2/\partial z=(cV_1/V_m)\,\partial x/\partial z$. If $J_2^{N}=-cD\,\partial x/\partial z$, then $J_2^{V}=-D\,\partial c_2/\partial z$ with the same $D$. The factor $V_1/V_m$ enters the Al flux once, $L_{22}$ twice, and the diffusivity not at all.

### Numbers for a model Ni–Al line

Consider a single-phase model Ni–Al metal line with $x=$ 0.10 at 1000 K. The assumed volume parameters are $V_1^0=$ 6.6 cm³/mol, $V_2^0=$ 10 cm³/mol and $W=$ −2 cm³/mol. The assumed kinetic parameters are $D_1=$ 10⁻¹⁷ m²/s, $d=$ 3 and $g=$ 0.2. The atomic masses are 58.693 amu for Ni and 26.982 amu for Al.

The partial molar volumes are $V_1=$ 6.58 cm³/mol and $V_2=$ 8.38 cm³/mol, and $V_m=$ 6.76 cm³/mol.

| Frame | $q$ | $R_{11}$ | $R_{12}$ | $R_{22}$ |
|---|---|---|---|---|
| number | 1 | 1 | 1 | 1 |
| volume | 1.27 | 1.54 | 1.21 | 0.947 |
| mass | 0.460 | 0.236 | 0.514 | 1.12 |

To first order in $\varepsilon$, the volume-frame factors are $R_{11}=$ 1.49, $R_{12}=$ 1.22 and $R_{22}=$ 0.945.

The kinetic factor is $M=$ 2.76. It gives $L_{22}^{N}=$ 4.43 × 10⁻¹⁷ mol²/(J m s) and $L_{22}^{V}=$ 4.19 × 10⁻¹⁷ mol²/(J m s). The ratio $L_{22}^{V}/L_{22}$ is 0.786, against 0.778 from the linear dilute-Al formula.

The crossovers locate this state:

- The frame crossover at this composition is $q_c=$ 9.00, above both the volume and the mass value of $q$.
- The kinetic crossover is $d_c=$ 0.111, below the assumed $d$, so the Al mobility term dominates the Ni term in $M$.
- The excess volume has $|\omega|=$ 0.303, below both of its crossovers, 1.87 and 100.
- As composition varies, Al occupies half the volume when $x\rho-(1-x)+\omega x(1-x)(1-2x)=0$, which gives $x=$ 0.403.

In this model $|W|<V_2^0-V_1^0$, so $V_m$ rises with $x$ throughout $0<x<1$. The volume frame therefore has $r>1$ at every intermediate composition and does not coincide with the number frame there.